# Island density in irreversible dimer nucleation: the cube-root law: a program that tests the result

```python
"""Island density in irreversible two-dimensional nucleation.

Result under test, at fixed deposited amount Q = F*t:
    N = (3*s1*Q/s**2)**(1/3) * (F/D)**(1/3)
N: islands per area, F: flux per area and time, D: adatom diffusivity,
s1: adatom-adatom capture number, s: adatom-island capture number.
The full rate equations are integrated and compared with limiting formulas.
A lattice simulation of random walkers tests the exponent without any
capture numbers. Units: angstrom, second, eV, kelvin.
"""
import math
import random
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp

K_B = physical_constants["Boltzmann constant in eV/K"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10  # angstrom

# Chosen model parameters
hop_length = 3.0
attempt_rate = 1e13
barrier = 0.60
desorption_energy = 1.30
temperature = 600.0
flux = 1e-3
deposit = 1e-2
s1, s = 3.0, 5.0
trap_density = 1e-3


def diffusivity_at(kelvin):
    hop_rate = attempt_rate * math.exp(-barrier / (K_B * kelvin))
    return hop_length**2 * hop_rate / 4


def integrate(F, D, Q, desorption=0.0, traps=0.0):
    """Return adatom density and total island density after deposit Q.

    An adatom held by a trap counts as an island seed; the trap capture
    number is taken equal to s1.
    """
    def rates(q, y):
        n, N, filled = y
        pairing = s1 * D * n * n / F
        trapping = s1 * D * n * (traps - filled) / F
        attachment = s * D * n * N / F
        dn = 1 - 2 * pairing - attachment - trapping - desorption * n / F
        return [dn, pairing + trapping, trapping]

    run = solve_ivp(rates, (0, Q), [0.0, 0.0, 0.0], method="LSODA",
                    rtol=1e-9, atol=1e-17, first_step=Q * 1e-10)
    assert run.success
    return run.y[0, -1], run.y[1, -1]


def cube_root_law(F, D, Q):
    return (3 * s1 * Q / s**2 * F / D) ** (1 / 3)


def slope(y_low, y_high, x_ratio):
    return math.log(y_high / y_low) / math.log(x_ratio)


def walkers(D_over_F, side, coverage, rng):
    """Count point islands made by random walkers on a square lattice.

    Lattice spacing is 1, so each walker hops at total rate 4*D.
    """
    sites = side * side
    state = bytearray(sites)  # 0 empty, 1 adatom, 2 island
    adatoms = []
    islands = 0
    remaining = int(coverage * sites)
    steps = (1, -1, side, -side)
    draw = rng.random
    while remaining:
        r = draw() * (sites + 4 * D_over_F * len(adatoms))
        if r < sites:
            target = int(r)
            remaining -= 1
        else:
            choice = int((r - sites) / D_over_F)
            index = choice >> 2
            start = adatoms[index]
            target = (start + steps[choice & 3]) % sites
            state[start] = 0
            adatoms[index] = adatoms[-1]
            adatoms.pop()
        found = state[target]
        if found == 0:
            state[target] = 1
            adatoms.append(target)
        elif found == 1:
            state[target] = 2
            adatoms.remove(target)
            islands += 1
    return islands


D = diffusivity_at(temperature)
n, N = integrate(flux, D, deposit)
N_law = cube_root_law(flux, D, deposit)
scaled_time = deposit * math.sqrt(D / flux)

# Late stage: density, leading correction, and adatom balance
correction = -4 * s1 * flux / (s**2 * D * N_law**2)
assert abs(N / N_law - 1 - correction) < 5e-4
n_balance = flux / (s * D * N)
assert abs(n / n_balance - 1) < 5e-3

# Exponents; tolerances cover the finite-time correction
N_low_flux = integrate(flux / 100, D, deposit)[1]
exp_flux = slope(N_low_flux, N, 100)
exp_diff = slope(N, integrate(flux, 100 * D, deposit)[1], 100)
N_same_time = integrate(flux / 10, D, deposit / 10)[1]
exp_time = slope(N_same_time, N, 10)
assert abs(exp_flux - 1 / 3) < 2e-3
assert abs(exp_diff + 1 / 3) < 2e-3
assert abs(exp_time - 2 / 3) < 4e-3

# Early stage, before islands compete for adatoms
t_early = 0.05 / math.sqrt(flux * D)
n_early, N_early = integrate(flux, D, flux * t_early)
early_law = s1 * D * flux**2 * t_early**3 / 3
assert abs(n_early / (flux * t_early) - 1) < 0.01
assert abs(N_early / early_law - 1) < 0.01

# Apparent activation energy
cold = 550.0
N_cold = integrate(flux, diffusivity_at(cold), deposit)[1]
inverse_step = 1 / (K_B * cold) - 1 / (K_B * temperature)
apparent = math.log(N_cold / N) / inverse_step
assert abs(apparent - barrier / 3) < 2e-3

# Desorption: weak, comparable and dominant
k_des = attempt_rate * math.exp(-desorption_energy / (K_B * temperature))
k_capture = s * D * N
N_des = {}
for k in (k_des, k_capture, 1e6):
    N_des[k] = integrate(flux, D, deposit, desorption=k)[1]
    cube = k**3 + 3 * s * s1 * D**2 * flux * deposit
    predicted = (cube ** (1 / 3) - k) / (s * D)
    assert abs(N_des[k] / predicted - 1) < 0.01
strong_law = s1 * D * flux * deposit / 1e6**2
assert abs(N_des[1e6] / strong_law - 1) < 0.01
N_des_fast = integrate(flux, 2 * D, deposit, desorption=1e6)[1]
exp_des = slope(N_des[1e6], N_des_fast, 2)
assert abs(exp_des - 1) < 0.01

# Traps denser than the clean-surface islands
N_trap = integrate(flux, D, deposit, traps=trap_density)[1]
N_trap_low = integrate(flux / 100, D, deposit, traps=trap_density)[1]
exp_trap = slope(N_trap_low, N_trap, 100)
assert abs(N_trap / trap_density - 1) < 0.02
assert abs(exp_trap) < 0.01

# Random walkers; tolerance covers counting noise and slow capture drift,
# yet excludes exponents 1/4 and 1/2
rng = random.Random(12345)
side, coverage = 128, 0.1
count_high = [walkers(1e6, side, coverage, rng) for _ in range(4)]
count_low = [walkers(1e8, side, coverage, rng) for _ in range(3)]
walk_high = sum(count_high) / (4 * side**2)
walk_low = sum(count_low) / (3 * side**2)
exp_walk = slope(walk_low, walk_high, 100)

# Flux cut by 64 at the same deposit
N_slow = integrate(flux / 64, D, deposit)[1]
spacing, spacing_slow = N**-0.5, N_slow**-0.5
assert abs(spacing_slow / spacing - 2) < 0.01

print(f"hop length = {hop_length:.1f} angstrom")
print(f"attempt rate = {attempt_rate:.1e} 1/s")
print(f"diffusion barrier = {barrier:.2f} eV")
print(f"desorption energy = {desorption_energy:.2f} eV")
print(f"temperature = {temperature:.0f} K")
print(f"flux F = {flux:.1e} 1/(angstrom^2 s)")
print(f"deposit Q = {deposit:.1e} 1/angstrom^2")
print(f"deposit per lattice site = {deposit * hop_length**2:.3f}")
print(f"deposition time = {deposit / flux:.1f} s")
print(f"capture numbers s1, s = {s1:.0f}, {s:.0f}")
print(f"thermal energy = {K_B * temperature:.5f} eV")
print(f"diffusivity D = {D:.4e} angstrom^2/s")
print(f"F/D = {flux / D:.4e} 1/angstrom^4")
print(f"scaled time Q*sqrt(D/F) = {scaled_time:.1f}")
print(f"N, cube-root law = {N_law:.4e} 1/angstrom^2")
print(f"N, full rate equations = {N:.4e} 1/angstrom^2")
print(f"N, full, atomic units = {N * BOHR**2:.4e} 1/bohr^2")
print(f"relative difference full/law - 1 = {N / N_law - 1:.5f}")
print(f"predicted leading correction = {correction:.5f}")
print(f"adatom density, full = {n:.4e} 1/angstrom^2")
print(f"adatom density, F/(s D N) = {n_balance:.4e} 1/angstrom^2")
print(f"island spacing N^(-1/2) = {spacing:.1f} angstrom")
print(f"spacing at F/64, same Q = {spacing_slow:.1f} angstrom")
print(f"exponent in F, fixed Q = {exp_flux:.4f}")
print(f"exponent in D, fixed F and Q = {exp_diff:.4f}")
print(f"exponent in F, fixed time = {exp_time:.4f}")
print(f"early time tested = {t_early:.3e} s")
print(f"early N full/law = {N_early / early_law:.4f}")
print(f"lower temperature for slope = {cold:.0f} K")
print(f"apparent energy = {apparent:.4f} eV")
print(f"desorption rate = {k_des:.1f} 1/s")
print(f"island capture rate s D N = {k_capture:.4e} 1/s")
print(f"N with / without desorption = {N_des[k_des] / N:.4f}")
print(f"same, desorption = capture rate: {N_des[k_capture] / N:.4f}")
print(f"N at desorption 1e6 1/s = {N_des[1e6]:.3e} 1/angstrom^2")
print(f"exponent in D, strong desorption = {exp_des:.4f}")
print(f"trap density = {trap_density:.1e} 1/angstrom^2")
print(f"N with traps = {N_trap:.4e} 1/angstrom^2")
print(f"exponent in F with traps = {exp_trap:.5f}")
print(f"walkers: lattice side = {side} sites, coverage = {coverage}")
print(f"walkers: island counts at F/D=1e-6: {count_high}")
print(f"walkers: island counts at F/D=1e-8: {count_low}")
print(f"walkers: N at F/D=1e-6 = {walk_high:.3e} per site")
print(f"walkers: N at F/D=1e-8 = {walk_low:.3e} per site")
print(f"walkers: exponent in F/D = {exp_walk:.3f}")
assert abs(exp_walk - 1 / 3) < 0.06
print("PASS")
```

Running it gives:

```
hop length = 3.0 angstrom
attempt rate = 1.0e+13 1/s
diffusion barrier = 0.60 eV
desorption energy = 1.30 eV
temperature = 600 K
flux F = 1.0e-03 1/(angstrom^2 s)
deposit Q = 1.0e-02 1/angstrom^2
deposit per lattice site = 0.090
deposition time = 10.0 s
capture numbers s1, s = 3, 5
thermal energy = 0.05170 eV
diffusivity D = 2.0531e+08 angstrom^2/s
F/D = 4.8707e-12 1/angstrom^4
scaled time Q*sqrt(D/F) = 4531.1
N, cube-root law = 2.5980e-05 1/angstrom^2
N, full rate equations = 2.5892e-05 1/angstrom^2
N, full, atomic units = 7.2506e-06 1/bohr^2
relative difference full/law - 1 = -0.00336
predicted leading correction = -0.00346
adatom density, full = 3.7558e-08 1/angstrom^2
adatom density, F/(s D N) = 3.7623e-08 1/angstrom^2
island spacing N^(-1/2) = 196.5 angstrom
spacing at F/64, same Q = 392.6 angstrom
exponent in F, fixed Q = 0.3328
exponent in D, fixed F and Q = -0.3328
exponent in F, fixed time = 0.6683
early time tested = 1.103e-04 s
early N full/law = 0.9940
lower temperature for slope = 550 K
apparent energy = 0.1992 eV
desorption rate = 120.4 1/s
island capture rate s D N = 2.6580e+04 1/s
N with / without desorption = 0.9955
same, desorption = capture rate: 0.2615
N at desorption 1e6 1/s = 6.159e-09 1/angstrom^2
exponent in D, strong desorption = 1.0000
trap density = 1.0e-03 1/angstrom^2
N with traps = 9.9834e-04 1/angstrom^2
exponent in F with traps = 0.00000
walkers: lattice side = 128 sites, coverage = 0.1
walkers: island counts at F/D=1e-6: [82, 83, 83, 81]
walkers: island counts at F/D=1e-8: [18, 18, 21]
walkers: N at F/D=1e-6 = 5.020e-03 per site
walkers: N at F/D=1e-8 = 1.160e-03 per site
walkers: exponent in F/D = 0.318
PASS
```
